# Escape of a neutral radical pair born at contact

When light breaks a bond in a liquid resist, the two radicals start side by side. If every contact is assumed to cause recombination, no pair born at contact ever escapes and the initiator should not work. If recombination is ignored, every broken bond is counted as two useful radicals. The true yield lies between these extremes, and finding it requires a comparison between two quantities of the same kind: how readily the radicals react at contact, and how readily diffusion carries them apart.

Let $\mathbf r$ be the vector between the radicals and $R$ their contact distance. Their random displacements are independent, so the variances add, and $\mathbf r$ diffuses with $D=D_1+D_2$. The liquid is at first taken as unbounded in three dimensions, with no force between the radicals, no other reaction partner and no dependence of reactivity on orientation or on a changing spin state. The probability density $p(r,t)$ of the separation then obeys

$$\frac{\partial p}{\partial t}=D\nabla^2p\quad(r>R),\qquad 4\pi R^2D\left.\frac{\partial p}{\partial r}\right|_R=k_a\,p(R,t).$$

The second equation defines the intrinsic recombination constant $k_a$: the flow into the contact sphere equals $k_a$ times the density there. Since $p$ is a probability per volume, $k_a$ has the unit m³/s. It is not a first-order rate.

Its partner is the encounter constant. Suppose radicals at concentration $c_0$ far away diffuse steadily towards one partner. Then $\nabla^2c=0$ gives $c=c_0(1-B/r)$, with influx $J=4\pi r^2D\,c'=4\pi DBc_0$. A fully absorbing sphere has $c(R)=0$, hence $B=R$ and

$$k_D=\frac{J}{c_0}=4\pi DR .$$

Now release one pair at contact at $t=0$, and let $\varphi$ be the probability that it never recombines. The time-integrated density $G(r)=\int_0^\infty p(r,t)\,dt$ is finite, because in three dimensions $p$ falls as $t^{-3/2}$ at long times. For $r>R$ the density is zero both at the start and at the end, so integrating the diffusion equation over time gives $D\nabla^2G=0$. The integrated outward flow $-4\pi r^2D\,G'(r)$ is therefore the same through every sphere. It is the net probability that has crossed the sphere for good, which is $\varphi$, since nothing remains inside a finite sphere as $t\to\infty$. With $G(\infty)=0$,

$$G(R)=\frac{\varphi}{4\pi D}\int_R^\infty\frac{dr}{r^2}=\frac{\varphi}{4\pi DR}=\frac{\varphi}{k_D}.$$

The recombined fraction is the time integral of the reaction rate, $k_aG(R)=1-\varphi$. Inserting $G(R)$ gives $\varphi k_a/k_D=1-\varphi$, or

$$\boxed{\varphi=\frac{k_D}{k_D+k_a}}$$

For $k_a\ll k_D$ the loss is small, $1-\varphi\approx k_a/k_D$. For $k_a\gg k_D$ the yield is $\varphi\approx k_D/k_a$, proportional to $D$ if $k_a$ stays fixed. The form resembles a competition between two first-order rates, but the escape is not exponential in time, as the time course shows.

Take the Laplace transform $\hat p(r,s)=\int_0^\infty e^{-st}p\,dt$. Outside contact $s\hat p=D\nabla^2\hat p$, which means $(r\hat p)''=q^2(r\hat p)$ with $q=\sqrt{s/D}$. The decaying solution is $\hat p=Ae^{-q(r-R)}/r$, so $-\hat p'(R)=(q+1/R)\,\hat p(R)$. The unit probability released at contact either flows outward or reacts:

$$4\pi R^2D\left(q+\frac1R\right)\hat p(R)+k_a\hat p(R)=1
\;\Rightarrow\;
\hat p(R,s)=\frac{1}{k_D(1+qR)+k_a}.$$

At $s=0$ this returns $k_a\hat p(R)=1-\varphi$. The fraction $W(t)$ recombined by time $t$ has the transform $k_a\hat p(R,s)/s$. With $a=(1+k_a/k_D)\sqrt D/R$ the denominator above is $k_D(R/\sqrt D)(\sqrt s+a)$, and

$$\hat W=\frac{k_a\sqrt D}{k_DR}\,\frac{1}{s(\sqrt s+a)}
=\frac{k_a\sqrt D}{k_DRa}\left[\frac1s-\frac{1}{\sqrt s(\sqrt s+a)}\right].$$

To invert the last term, consider $f(t)=e^{a^2t}\,\mathrm{erfc}(a\sqrt t)$. Differentiation gives $f'=a^2f-a/\sqrt{\pi t}$, with $f(0)=1$. Since $1/\sqrt{\pi t}$ has the transform $1/\sqrt s$, we have $s\hat f-1=a^2\hat f-a/\sqrt s$, and so $\hat f=(1-a/\sqrt s)/(s-a^2)=1/[\sqrt s(\sqrt s+a)]$, the term required. The prefactor is $(k_a/k_D)/(1+k_a/k_D)=1-\varphi$. The survival probability $S=1-W$ is

$$S(t)=\varphi+(1-\varphi)\,e^{x^2}\mathrm{erfc}(x),\qquad x=a\sqrt t=\frac{\sqrt{Dt}}{\varphi R}.$$

For large $x$, $e^{x^2}\mathrm{erfc}(x)\approx1/(x\sqrt\pi)$, so $S-\varphi\approx\varphi(1-\varphi)R/\sqrt{\pi Dt}$. This slow tail comes from pairs that wander away and meet again.

As an example, take a liquid acrylate imprint resist whose initiator breaks from an excited singlet state, with rough values $R=0.60$ nm, $D=1.5\times10^{-6}$ cm²/s and $k_a=2.0\times10^{-12}$ cm³/s for the singlet pair. Then

$$k_D=4\pi(1.5\times10^{-6})(0.60\times10^{-7})=1.13\times10^{-12}\ \text{cm}^3/\text{s},$$

$$\varphi=\frac{1.13}{1.13+2.00}=0.36 .$$

In molar units $k_D=6.8\times10^8$ and $k_a=1.2\times10^9$ L/(mol s). A finite-volume solution of the radial diffusion problem with these inputs gives 0.3612, the same as the formula to four digits. The survival probability is 0.54 after 1 ns, 0.42 after 10 ns and 0.37 after 1000 ns. About 72 % of all eventual recombination, $0.46/0.64$, is over in the first nanosecond, while the tail lasts far longer than $R^2/D=2.4$ ns. If $D$ falls tenfold as the resist cures, with $k_a$ and $R$ held fixed, the yield drops to 0.054.

The starting distance matters. For a start at $r_0>R$, let $h(r_0)$ be the probability of ever reaching contact. It equals its own average over the next small isotropic displacement, so $\nabla^2h=0$; with $h(R)=1$ and $h(\infty)=0$, $h=R/r_0$. From first contact onward the earlier result applies, hence

$$\varphi(r_0)=1-\frac{R}{r_0}\,\frac{k_a}{k_D+k_a}.$$

If the photon energy left over after the bond has broken throws the radicals 0.2 nm beyond contact, to $r_0=0.80$ nm, escape rises from 0.36 to $1-0.75\times0.64=0.52$.

An attraction works the other way. Let the potential be $U=-wk_BT(R/r)^6$ and write $v=U/k_BT$. The flux density is $-D(p'+pv')=-De^{-v}(pe^{v})'$, so the constant integrated flow becomes $-4\pi r^2De^{-v}(Ge^{v})'=\varphi$. Integrating from $R$ to infinity, with $v(R)=-w$ and $y=R/r$,

$$G(R)=\frac{\varphi}{k_D}\,e^{w}\int_0^1e^{-wy^6}dy .$$

Thus $k_a/k_D$ is multiplied by $e^w\int_0^1e^{-wy^6}dy$. For $w=0.5$ this factor is 1.55, and $\varphi=1/(1+1.77\times1.55)=0.27$. Here $k_a$ still multiplies the actual contact density and is held fixed. If a quoted constant already contains the enhancement $e^w$, that factor must not be applied again.

Two further idealizations concern molecular size. First, let reaction occur at rate $k_1$ throughout a shell $R<r<R+\delta$, with a reflecting surface at $R$. The escape probability $u(r)$ obeys $D\nabla^2u=k_1u$ in the shell, because a short time step multiplies the averaged $u$ by the chance of not reacting. With $\kappa^2=k_1/D$ and $u'(R)=0$,

$$ru=u(R)\left[R\cosh\kappa(r-R)+\kappa^{-1}\sinh\kappa(r-R)\right].$$

Outside, $u=1-C/r$, so $(ru)'=1$. Matching this slope at $R+\delta$ gives

$$u(R)=\frac{1}{\cosh\kappa\delta+\kappa R\sinh\kappa\delta}.$$

For a thin shell the denominator tends to $1+k_1R\delta/D$, which is $1+k_a/k_D$ because $k_a=4\pi R^2\delta k_1$. With $\delta=0.10$ nm and $k_1=3.76\times10^9$ s⁻¹, chosen to keep $k_1$ times the shell volume equal to $k_a$, the yield is 0.37.

Second, let the relative motion consist of jumps of length $R$ on a simple cubic lattice, at rate $\nu$ to each neighbour, so that $D=\nu R^2$. A free walker starting at the origin visits it $g=1/(1-f)$ times on average, counting the start, where $f$ is its return probability. Its first jump lands on a contact site, so $f$ is also the chance of reaching the origin from there. If $e$ is the rate of leaving the contact sites for good, $f=\nu/(\nu+e)$ and $e=\nu(1-f)/f=\nu/(g-1)$. When the partner occupies the origin, that jump is blocked and reaction at rate $k_1$ takes its place: $\varphi=e/(e+k_1)$. Multiplying by the volume $6R^3$ of the six contact sites restores the original law, with $k_a=6R^3k_1$ and $k_D$ replaced by $6DR/(g-1)$. Since $g=1.516$, this is $11.62\,DR$ instead of $12.57\,DR$, and the yield is 0.34. A direct linear solution for the lattice walker gives the same constant, $11.62\,DR$.

In the resist a radical may add to monomer before it meets its partner again. If each adds at $2\times10^6$ s⁻¹, the original pair is lost at $k_s=4\times10^6$ s⁻¹. Every contribution to the integrated density then carries the factor $e^{-k_st}$, so the Laplace result applies with $s=k_s$:

$$\varphi_s=1-\frac{k_a}{k_D(1+R\sqrt{k_s/D})+k_a}=0.38 .$$

This is the probability that the original radicals do not recombine with each other; later recombination of the addition products is not counted. Other pairs matter little here. At $10^{16}$ radicals per cm³, the steady encounter rate times the mean time to addition is $1.13\times10^{-12}\times10^{16}/(2\times10^6)=0.006$.

A film of thickness $L$ with reflecting walls changes the problem in principle. At long times the separation spreads only sideways, the contact density falls as $1/t$, and its time integral diverges. Without a competing loss, every pair with $k_a>0$ eventually recombines. To estimate the effect when there is a loss, average over the starting depth. Expanding each radical's vertical motion in the cosine modes of the film, whose orthogonality leaves a single sum, gives the density for coinciding heights:

$$\frac1L\sum_{n=0}^\infty e^{-n^2\pi^2Dt/L^2}\approx\frac{1}{\sqrt{4\pi Dt}}+\frac{1}{2L}\qquad(Dt\ll L^2).$$

The approximation replaces the sum by its integral plus half the first term. Multiplied by the sideways density $1/(4\pi Dt)$, the first part is the unbounded result and the second is due to the walls. Cutting off the wall part at short times by $e^{-R^2/4Dt}$, to represent the finite contact distance, and integrating with the factor $e^{-k_st}$ gives $K_0(qR)/(4\pi DL)$, where $q=\sqrt{k_s/D}$ and $K_0$ is the modified Bessel function. The integrated contact density without recombination, $G_0$, is then estimated by

$$k_DG_0=\frac{1}{1+qR}+\frac RL K_0(qR).$$

Recombination removes pairs that would have contributed later, so $G=G_0-k_aGG_0$, and the surviving fraction is $1-k_aG=1/(1+k_aG_0)$. With the depth-averaged $G_0$ used for every pair, the estimated yield for $L=50$ nm changes from 0.383 to 0.376. The effect is small because $R/L=0.012$, while $K_0(qR)$ grows only logarithmically as $k_s$ falls. The condition $Dt\ll L^2$ is met because addition ends the race within a diffusion length of about $\sqrt{D/k_s}=6.1$ nm, well below the film thickness.

Spin can change the answer far more. Suppose only singlet pairs react, with constant $k_a$, while spin relaxation at rate $\lambda$ drives the singlet share towards one quarter. Let $\Sigma$ be the time-integrated singlet density at contact and $E$ that of the singlet excess, the singlet density minus one quarter of the total. The total density at contact integrates to $(1-k_a\Sigma)/k_D$, as before. The excess decays at rate $\lambda$, so it follows the Laplace result with $s=\lambda$. Each reaction removes one singlet and hence $1-\tfrac14=\tfrac34$ of excess. With initial excess $d_0$ and $\beta=1+R\sqrt{\lambda/D}$,

$$k_D\beta E=d_0-\tfrac34k_a\Sigma,\qquad \Sigma=\frac{1-k_a\Sigma}{4k_D}+E .$$

Eliminating $E$ and collecting the terms in $\Sigma$ gives

$$\varphi=1-k_a\Sigma=1-\frac{k_a\left(\tfrac14+d_0/\beta\right)}{k_D+\tfrac14k_a+\tfrac34k_a/\beta}.$$

A singlet-born pair has $d_0=\tfrac34$, and for $\lambda\to0$ the original law returns. A triplet-born pair has $d_0=-\tfrac14$, and in the same limit it always escapes. With $\lambda=10^8$ s⁻¹ the yields are 0.43 and 0.94.

These results show how far the figure of 0.36 can be trusted. For two equal spheres of radius $R/2$, the Stokes–Einstein relation gives $D=2k_BT/(3\pi\eta R)$, so the chosen $D$ implies a viscosity $\eta=9.7$ mPa s at 298 K, a plausible value for a liquid imprint resist. The value of $k_a$ is less certain, being a rough assumption rather than a property of a named initiator. For an initiator that cleaves from a triplet state, the assumption of a fixed, reactive spin state fails: at the mixing rate $\lambda=10^8$ s⁻¹ used above, the model gives 0.94, compared with 0.43 for a singlet-born pair at the same rate and 0.36 for one without mixing. For singlet-born pairs, the corrections evaluated here one at a time leave the yield between 0.27 and 0.52, with the starting distance and the attraction having the largest effects. They have not been combined and they depend on the chosen parameters, so this range is not an error bar. Faster spin mixing alone, for example, would raise the singlet-born yield towards $k_D/(k_D+\tfrac14k_a)=0.69$. The numerical output lists the separate values.

## Computed results

```
contact distance R                      0.60 nm
relative diffusion constant D           1.50e-06 cm2/s
intrinsic constant k_a                  2.000e-12 cm3/s
encounter constant k_D                  1.131e-12 cm3/s
k_a converted                           1.204e+09 L/(mol s)
k_D converted                           6.811e+08 L/(mol s)
temperature                             298 K
implied viscosity                       9.70 mPa s
ratio k_a/k_D                           1.7684
escape probability, law                 0.3612
escape probability, radial solver       0.3612
influx to absorbing sphere, solver      1.131e-12 cm3/s
time scale R^2/D                        2.40 ns
survival at      1 ns: formula, solver   0.5402  0.5402
survival at     10 ns: formula, solver   0.4240  0.4240
survival at    100 ns: formula, solver   0.3814  0.3814
survival at   1000 ns: formula, solver   0.3676  0.3676
escape with D ten times smaller         0.0535
Neglected effects, one at a time:
start at 0.80 nm: escape                0.5209
addition rate per radical               2.00e+06 1/s
pair loss rate k_s                      4.00e+06 1/s
diffusion length sqrt(D/k_s)            6.12 nm
no recombination, with addition         0.3831
film thickness                          50 nm
same with addition and film walls       0.3756
shell thickness                         0.10 nm
first-order rate in shell               3.760e+09 1/s
escape, reaction shell                  0.3710
attraction at contact                   0.50 kT
factor on k_a/k_D from attraction       1.5452
escape, with attraction                 0.2679
lattice mean visits to origin g         1.51639
lattice constant/(D R): formula, solver 11.619  11.618
continuum constant/(D R)                12.566
escape, jumps of length R               0.3433
spin mixing rate                        1.0e+08 1/s
escape, singlet-born with mixing        0.4288
escape, triplet-born with mixing        0.9377
concentration of other radicals         1.0e+16 1/cm3
stranger encounters per addition, bound 0.0057
```
